# Kurtosis of a Gaussian Implant Measured on a Constant Background: a program that tests the result

```python
"""Kurtosis of a Gaussian implant measured with a constant background.

Result under test, for a window of L straggles either side of the range:
  K = (3 + 2 b L^5/(5c)) (1 + 2 b L/c) / (1 + 2 b L^3/(3c))^2
  b = background / peak concentration, c = sqrt(2 pi),
  K = fourth central moment / variance^2 (3 for a Gaussian).
For b = 0.0001 and L = 10, K should be about 4.4.
The program also sizes a Rutherford-scattering tail, counting noise,
a window cut by the surface, and incomplete background subtraction.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import minimize_scalar

c = np.sqrt(2 * np.pi)
range_nm, straggle_nm = 3000.0, 200.0      # rough values, MeV boron in Si
energy_eV = 2.0e6
dose_cm2 = 1.0e14
b, L = 1.0e-4, 10.0


def formula(b, L):
    fourth = 3 + 2 * b * L**5 / (5 * c)
    area = 1 + 2 * b * L / c
    second = 1 + 2 * b * L**3 / (3 * c)
    return fourth * area / second**2


def extract(depth, signal):
    """Area, mean, straggle and kurtosis by integration of a profile."""
    area = simpson(signal, x=depth)
    mean = simpson(signal * depth, x=depth) / area
    var = simpson(signal * (depth - mean)**2, x=depth) / area
    m4 = simpson(signal * (depth - mean)**4, x=depth) / area
    return area, mean, np.sqrt(var), m4 / var**2


def measured(b, L, centre=range_nm, start=None):
    """Extraction from Gaussian plus background, depths in nm."""
    first = centre - L * straggle_nm if start is None else start
    depth = np.linspace(first, centre + L * straggle_nm, 8001)
    gauss = np.exp(-0.5 * ((depth - centre) / straggle_nm)**2)
    return extract(depth, gauss + b)


# Main formula against direct integration
for test_b in (0.0, 1e-5, 1e-4, 1e-3, 1e-2):
    for test_L in (6.0, 8.0, 10.0):
        direct = measured(test_b, test_L)[3]
        # tolerance covers the Gaussian lost outside six straggles
        assert abs(direct - formula(test_b, test_L)) < 1e-4
area0, mean0, width0, kurt0 = measured(0.0, L)
area1, mean1, width1, kurt1 = measured(b, L)
assert abs(kurt0 - 3) < 1e-8
assert abs(kurt1 - 4.4) < 0.05
assert abs(mean1 - range_nm) < 1e-6

# First-order slope against a finite difference
slope = (2 * L**5 / 5 - 4 * L**3 + 6 * L) / c
small = 1e-8
slope_direct = (measured(small, L)[3] - kurt0) / small
assert abs(slope_direct / slope - 1) < 1e-4

# Integrals in units of peak and straggle, from quadrature
gauss_int = [quad(lambda x: x**k * np.exp(-x * x / 2), -L, L,
                  points=[0.0])[0] for k in (0, 2, 4)]
back_int = [quad(lambda x: b * x**k, -L, L)[0] for k in (0, 2, 4)]
inner4 = quad(lambda x: b * x**4, -L / 2, L / 2)[0]
outer_share = 1 - inner4 / back_int[2]
assert np.allclose(gauss_int, [c, c, 3 * c], rtol=1e-8)

# Largest kurtosis as the background grows, and the flat limit
best = minimize_scalar(lambda q: -formula(10**q, L), bounds=(-5, 0),
                       method="bounded")
b_max = 10**best.x
kurt_max = measured(b_max, L)[3]
assert kurt_max > measured(0.8 * b_max, L)[3]
assert kurt_max > measured(1.25 * b_max, L)[3]
flat_limit = measured(1e7, L)[3]
assert abs(flat_limit - 9 / 5) < 1e-3

# Simulated counting data: independent extraction by plain sums
rng = np.random.default_rng(7)
peak_counts, step_nm, runs = 1.0e5, 20.0, 2000
cells = int(round(2 * L * straggle_nm / step_nm))
z = range_nm - L * straggle_nm + step_nm * (np.arange(cells) + 0.5)
expected = peak_counts * (
    np.exp(-0.5 * ((z - range_nm) / straggle_nm)**2) + b)
counts = rng.poisson(expected, size=(runs, cells))
total = counts.sum(axis=1)
centre = counts @ z / total
offset = z[None, :] - centre[:, None]
var = (counts * offset**2).sum(axis=1) / total
noisy = (counts * offset**4).sum(axis=1) / total / var**2
assert abs(noisy.mean() - formula(b, L)) < 0.01

# Tail of ions stopped short by one large-angle Coulomb deflection
atoms_nm3 = 50.0                           # silicon, rounded
coulomb = 5 * 14 * const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
stopping = energy_eV / range_nm            # eV/nm, taken constant
strength = atoms_nm3 * np.pi * (coulomb / (2 * stopping))**2      # nm
d_low, d_high = 3 * straggle_nm, L * straggle_nm


def tail_density(d):
    return 2 * strength * np.log(2 * range_nm / d) / d**2


def tail_moment(k):
    """Moment of x = -d/straggle over the tail, per implanted ion."""
    return quad(lambda d: (-d / straggle_nm)**k * tail_density(d),
                d_low, d_high)[0]


def tail_by_angles(k):
    """Same moment from the differential cross-section and path."""
    def at_residual(r):
        energy = stopping * r
        th1 = np.arccos(max(-1.0, 1 - d_low / r))
        th2 = np.arccos(max(-1.0, 1 - d_high / r))

        def integrand(th):
            cross = (coulomb / (4 * energy * np.sin(th / 2)**2))**2
            shift = -r * (1 - np.cos(th)) / straggle_nm
            return 2 * np.pi * np.sin(th) * cross * shift**k
        return atoms_nm3 * quad(integrand, th1, th2)[0]
    return (quad(at_residual, d_low / 2, d_high / 2)[0]
            + quad(at_residual, d_high / 2, range_nm)[0])


tail = [tail_moment(k) for k in range(5)]
for k in (0, 2, 4):
    assert abs(tail_by_angles(k) / tail[k] - 1) < 1e-5


def kurtosis_from_raw(m):
    m1, m2, m3, m4 = [value / m[0] for value in m[1:]]
    variance = m2 - m1**2
    fourth = m4 - 4 * m1 * m3 + 6 * m1**2 * m2 - 3 * m1**4
    return fourth / variance**2


core = np.array([1 - tail[0], 0, 1 - tail[0], 0, 3 * (1 - tail[0])])
flat = np.array([back_int[0], 0, back_int[1], 0, back_int[2]]) / c
kurt_tail = kurtosis_from_raw(core + np.array(tail))
kurt_both = kurtosis_from_raw(core + np.array(tail) + flat)
assert abs(kurtosis_from_raw(np.array([1, 0, 1, 0, 3]) + flat)
           - kurt1) < 1e-6
assert kurt_tail > kurt1      # real tail outweighs the background here

# Shallow implant: window cut off by the surface
shallow_nm = 4 * straggle_nm
shallow0 = measured(0.0, L, centre=shallow_nm, start=0.0)[3]
shallow1 = measured(b, L, centre=shallow_nm, start=0.0)[3]
assert shallow0 < shallow1 < kurt1

peak_cm3 = dose_cm2 / (c * straggle_nm * 1e-7)
print(f"ion energy: {energy_eV/1e3:.0f} keV")
print(f"projected range: {range_nm:.0f} nm")
print(f"true straggle: {straggle_nm:.0f} nm")
print(f"dose: {dose_cm2:.2e} cm^-2")
print(f"peak concentration: {peak_cm3:.3e} cm^-3")
print(f"background / peak: {b:.1e}")
print(f"background concentration: {b*peak_cm3:.3e} cm^-3")
print(f"window: {range_nm-L*straggle_nm:.0f} to "
      f"{range_nm+L*straggle_nm:.0f} nm")
for k, g, f in zip((0, 2, 4), gauss_int, back_int):
    print(f"integral of x^{k}: Gaussian {g:.5f}, background {f:.5f}")
print(f"background x^4 share from outer half: {100*outer_share:.1f} %")
print(f"kurtosis without background: {kurt0:.4f}")
print(f"kurtosis with background, integrated: {kurt1:.4f}")
print(f"kurtosis with background, formula: {formula(b, L):.4f}")
print(f"kurtosis, first order in b: {3+slope*b:.4f}")
print(f"rise in extracted dose: {100*(area1/area0-1):.3f} %")
print(f"extracted straggle: {width1:.2f} nm")
print(f"rise in extracted straggle: {100*(width1/width0-1):.2f} %")
for half in (5.0, 6.0, 8.0):
    print(f"kurtosis, window +/-{half:.0f} straggles: "
          f"{measured(b, half)[3]:.4f}")
print(f"kurtosis, one tenth of background left: "
      f"{measured(b/10, L)[3]:.4f}")
print(f"largest kurtosis for this window: {kurt_max:.2f}")
print(f"background / peak at that maximum: {b_max:.2e}")
print(f"kurtosis of a flat profile: {flat_limit:.3f}")
print(f"counting: peak {peak_counts:.0f} counts, step {step_nm:.0f} nm")
print(f"background counts per step: {b*peak_counts:.0f}")
print(f"simulated kurtosis, mean: {noisy.mean():.3f}")
print(f"simulated kurtosis, standard deviation: {noisy.std():.3f}")
print(f"silicon atom density: {atoms_nm3:.0f} nm^-3")
print(f"mean stopping force: {stopping:.0f} eV/nm")
print(f"Coulomb product a: {coulomb:.2f} eV nm")
print(f"tail strength A: {strength:.3f} nm")
print(f"tail shortfalls counted: {d_low:.0f} to {d_high:.0f} nm")
print(f"fraction of ions in scattering tail: {100*tail[0]:.3f} %")
print(f"tail x^4 moment per ion: {tail[4]:.3f}")
print(f"background x^4 moment per ion: {flat[4]:.3f}")
print(f"kurtosis, scattering tail only: {kurt_tail:.2f}")
print(f"kurtosis, tail and background: {kurt_both:.2f}")
print(f"shallow implant range: {shallow_nm:.0f} nm")
print(f"shallow kurtosis, no background: {shallow0:.3f}")
print(f"shallow kurtosis, with background: {shallow1:.3f}")
print("done: every assertion held")
```

It prints:

```
ion energy: 2000 keV
projected range: 3000 nm
true straggle: 200 nm
dose: 1.00e+14 cm^-2
peak concentration: 1.995e+18 cm^-3
background / peak: 1.0e-04
background concentration: 1.995e+14 cm^-3
window: 1000 to 5000 nm
integral of x^0: Gaussian 2.50663, background 0.00200
integral of x^2: Gaussian 2.50663, background 0.06667
integral of x^4: Gaussian 7.51988, background 4.00000
background x^4 share from outer half: 96.9 %
kurtosis without background: 3.0000
kurtosis with background, integrated: 4.3642
kurtosis with background, formula: 4.3642
kurtosis, first order in b: 4.4386
rise in extracted dose: 0.080 %
extracted straggle: 202.56 nm
rise in extracted straggle: 1.28 %
kurtosis, window +/-5 straggles: 3.0306
kurtosis, window +/-6 straggles: 3.0900
kurtosis, window +/-8 straggles: 3.4311
kurtosis, one tenth of background left: 3.1431
largest kurtosis for this window: 16.23
background / peak at that maximum: 3.60e-03
kurtosis of a flat profile: 1.800
counting: peak 100000 counts, step 20 nm
background counts per step: 10
simulated kurtosis, mean: 4.362
simulated kurtosis, standard deviation: 0.051
silicon atom density: 50 nm^-3
mean stopping force: 667 eV/nm
Coulomb product a: 100.80 eV nm
tail strength A: 0.898 nm
tail shortfalls counted: 600 to 2000 nm
fraction of ions in scattering tail: 0.381 %
tail x^4 moment per ion: 4.072
background x^4 moment per ion: 1.596
kurtosis, scattering tail only: 5.85
kurtosis, tail and background: 6.85
shallow implant range: 800 nm
shallow kurtosis, no background: 2.993
shallow kurtosis, with background: 3.696
done: every assertion held
```
